# Madelung potential at oxygen in MgO and its shift of levels: a program that tests the result

```python
# Result under test: in rocksalt MgO made of point ions (+2e, -2e), the potential
# at an O nucleus is V_O = 2*alpha*e/(4*pi*eps0*d), about +23.9 V, and oxygen
# s and p electron levels shift by about -e*V_O if the orbitals are compact and
# stay fixed when the field is applied.
# d: nearest Mg-O distance; alpha: Madelung constant referred to d.
# K: e/(4*pi*eps0) in V*angstrom. Lattice sums use lengths in units of d.
# O ions sit where i+j+k is even, Mg ions where it is odd.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc
from pyscf import gto, scf

d = 2.106
Z = 2.0
K = const.e / (4 * np.pi * const.epsilon_0) * 1e10
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]


def ions(x, wx, y, wy, z, wz):
    """Positions and weighted charges of a block, without the ion at the origin."""
    X, Y, W = np.meshgrid(x, y, z, indexing="ij")
    weight = wx[:, None, None] * wy[None, :, None] * wz[None, None, :]
    sign = np.where((X + Y + W) % 2 == 0, -1.0, 1.0)
    pos = np.stack([X.ravel(), Y.ravel(), W.ravel()], axis=1).astype(float)
    charge = (Z * sign * weight).ravel()
    keep = np.sum(pos**2, axis=1) > 0
    return pos[keep], charge[keep]


def shared_axis(n):
    x = np.arange(-n, n + 1)
    return x, np.where(np.abs(x) == n, 0.5, 1.0)


def shared_block(n):
    x, w = shared_axis(n)
    return ions(x, w, x, w, x, w)


def potential(pos, charge, point=(0.0, 0.0, 0.0)):
    r = np.linalg.norm(pos - np.array(point), axis=1)
    return K / d * np.sum(charge / r)


def ewald_potential(site):
    """Periodic-lattice potential at an ion site, own ion excluded, in volts."""
    eta = 1.5
    site = np.array(site)
    g = np.arange(-6, 7)
    shift = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T
    r = np.linalg.norm(shift, axis=1)
    q = np.where((shift + site).sum(axis=1) % 2 == 0, -Z, Z)
    near = r > 0
    total = np.sum(q[near] * erfc(eta * r[near]) / r[near])
    c = np.array(np.meshgrid([0, 1], [0, 1], [0, 1], indexing="ij"))
    cell = c.reshape(3, -1).T
    qc = np.where(cell.sum(axis=1) % 2 == 0, -Z, Z)
    G = np.pi * shift[near]
    G2 = np.sum(G**2, axis=1)
    structure = np.cos(G @ (site - cell).T) @ qc
    total += 4 * np.pi / 8 * np.sum(np.exp(-G2 / (4 * eta**2)) / G2 * structure)
    q_site = -Z if site.sum() % 2 == 0 else Z
    total -= 2 * eta / np.sqrt(np.pi) * q_site
    return K / d * total


# Moments of one small cube with alternating corner charges
corner = np.array([[i, j, k] for i in (-.5, .5) for j in (-.5, .5)
                   for k in (-.5, .5)])
corner_q = np.sign(np.prod(corner, axis=1)) * Z / 8
assert abs(corner_q.sum()) < 1e-14
assert np.allclose(corner_q @ corner, 0)
assert np.allclose(np.einsum("a,ai,aj->ij", corner_q, corner, corner), 0)
assert abs(corner_q @ np.prod(corner, axis=1)) > 0.1

# Bulk potential by three different summations
V_O = potential(*shared_block(20))
alpha = V_O * d / (Z * K)
V_O_ewald = ewald_potential((0, 0, 0))
V_Mg = ewald_potential((1, 0, 0))
x_whole = np.arange(-19, 21)
one = np.ones(len(x_whole))
V_whole = potential(*ions(x_whole, one, x_whole, one, x_whole, one))
assert abs(V_O - V_O_ewald) < 1e-3
assert abs(V_O + V_Mg) < 1e-3
assert abs(V_O - V_whole) < 1e-2
assert abs(V_O - 23.9) < 0.05

# Growing spheres fail to settle
x_s = np.arange(-17, 18)
w_s = np.ones(len(x_s))
ps, qs = ions(x_s, w_s, x_s, w_s, x_s, w_s)
r2 = np.sum(ps**2, axis=1)
sphere = [K / d * np.sum(qs[r2 <= m] / np.sqrt(r2[r2 <= m]))
          for m in range(225, 257)]
assert max(sphere) - min(sphere) > 10

# Angular averages inside the nearest-neighbour sphere, s and p weights
pos4, q4 = shared_block(4)
V4 = potential(pos4, q4)
u, wu = np.polynomial.legendre.leggauss(20)
phi = 2 * np.pi * np.arange(40) / 40
avg_s = avg_p = 0.0
for ui, wi in zip(u, wu):
    s = np.sqrt(1 - ui**2)
    ring = np.mean([potential(pos4, q4, (0.5 * s * np.cos(f),
                    0.5 * s * np.sin(f), 0.5 * ui)) for f in phi])
    avg_s += wi * ring / 2
    avg_p += wi * ring * 3 * ui**2 / 2
assert abs(avg_s - V4) < 1e-4 and abs(avg_p - V4) < 1e-4
V_half_100 = potential(*shared_block(20), (0.5, 0, 0))
t = 0.5 / np.sqrt(3)
V_half_111 = potential(*shared_block(20), (t, t, t))

# Hartree-Fock O2- alone and in the field of the surrounding point ions
results = {}
d_bohr = d / bohr
for basis in ("cc-pvdz", "cc-pvtz"):
    mol = gto.M(atom="O 0 0 0", charge=-2, spin=0, basis=basis, verbose=0)
    free = scf.RHF(mol)
    free.conv_tol = 1e-10
    free.max_cycle = 200
    free.kernel()
    assert free.converged
    field = np.zeros((mol.nao, mol.nao))
    for p, q in zip(pos4 * d_bohr, q4):
        with mol.with_rinv_origin(p):
            field -= q * mol.intor("int1e_rinv")
    C = free.mo_coeff[:, :5]
    first = np.diag(C.T @ field @ C) * hartree
    first = np.array([first[0], first[1], first[2:5].mean()])
    # Same first-order 2p shift from the radial density and shell averages
    r = np.linspace(1e-6, 15.0, 6001)
    line = np.column_stack([0 * r, 0 * r, r])
    orb = mol.eval_gto("GTOval_sph", line) @ C
    radial = 4 * np.pi * r**2 * np.sum(orb[:, 2:5]**2, axis=1) / 3
    rj = np.linalg.norm(pos4, axis=1) * d_bohr
    mean_field = -(1 / np.maximum(r[:, None], rj[None, :])) @ q4
    from_density = np.trapezoid(radial * mean_field, r) * hartree \
        if hasattr(np, "trapezoid") else np.trapz(radial * mean_field, r) * hartree
    step = r[1] - r[0]
    norm = np.sum(radial) * step
    outside = np.sum(radial[r > d_bohr]) * step
    assert abs(norm - 1) < 1e-3
    assert abs(from_density - first[2]) < 5e-3
    assert abs(first[0] + V4) < 5e-3
    assert abs(first[2] + V4) < 0.5
    bound = scf.RHF(mol)
    bound.conv_tol = 1e-10
    bound.max_cycle = 200
    h_total = free.get_hcore() + field
    bound.get_hcore = lambda *args, h=h_total: h
    bound.kernel(dm0=free.make_rdm1())
    assert bound.converged

    def levels(mf):
        e = mf.mo_energy * hartree
        return np.array([e[0], e[1], e[2:5].mean()])
    e_free, e_field = levels(free), levels(bound)
    # These compact bases keep the shift within 1 eV of -e*V_O. Diffuse functions
    # allow more tail penetration and orbital relaxation: in aug-cc-pVTZ the shifts
    # are only about -18.0 (1s), -19.5 (2s) and -20.2 eV (2p).
    assert np.all(np.abs(e_field - e_free + V4) < 1.0)
    assert e_free[2] > 0 > e_field[2]
    results[basis] = (e_free, e_field, first, outside)

# Oxygen in a (001) surface: half crystal summed directly, and by symmetry
x, w = shared_axis(20)
z = np.arange(-20, 1)
wz = np.where(z == -20, 0.5, 1.0)
V_surface = potential(*ions(x, w, x, w, z, wz))
V_plane = potential(*ions(x, w, x, w, np.array([0]), np.array([1.0])))
assert abs(V_surface - (V_O + V_plane) / 2) < 5e-3

# Rough sizes of other neglected effects
q_reduced, eps_opt, expansion, dT, width = 1.8, 3.0, 1e-5, 300.0, 5.0
V_reduced = V_O * q_reduced / Z
V_hot = V_O / (1 + expansion * dT)
P = K / (2 * d) * (1 - 1 / eps_opt)
R = d * 1e-10


def energy_saved(s):
    D = const.e / (4 * np.pi * (R * s)**2)
    density = D**2 / (2 * const.epsilon_0) * (1 - 1 / eps_opt)
    return density * 4 * np.pi * (R * s)**2 * R / const.e


assert abs(quad(energy_saved, 1, np.inf)[0] - P) < 1e-6

print(f"Mg-O distance d = {d:.3f} angstrom")
print(f"cubic lattice constant 2d = {2*d:.3f} angstrom")
print(f"ionic charge = {Z:.0f} e")
print(f"e/(4 pi eps0) = {K:.4f} V angstrom")
print(f"one charge 2e at distance d: {Z*K/d:.3f} V")
for n in (1, 2, 3, 4, 20):
    v = potential(*shared_block(n))
    print(f"block N={n}: alpha = {v*d/(Z*K):.5f}, V_O = {v:.3f} V")
print(f"Madelung constant alpha = {alpha:.5f}")
print(f"V_O, Ewald sum = {V_O_ewald:.3f} V")
print(f"V_O, finite crystal of whole ions = {V_whole:.3f} V")
print(f"V_Mg, Ewald sum = {V_Mg:.3f} V")
print(f"sphere sums, radius 15d to 16d: {min(sphere):.1f} to {max(sphere):.1f} V")
print(f"electron level shift at O = {-V_O:.2f} eV")
print(f"electron level shift at Mg = {-V_Mg:.2f} eV")
print(f"extra O-to-Mg level separation = {V_O-V_Mg:.2f} eV")
print(f"V at d/2 from O toward Mg = {V_half_100:.2f} V")
print(f"V at d/2 from O along cube diagonal = {V_half_111:.2f} V")
print(f"V_O of the N=4 block used for the ion = {V4:.3f} V")
for basis, (ef, eb, first, outside) in results.items():
    print(f"O2- Hartree-Fock, basis {basis}:")
    for name, a, b, c in zip(("1s", "2s", "2p"), ef, eb, first):
        print(f" {name}: free {a:.2f}, in field {b:.2f}, shift {b-a:.2f} eV")
        print(f" {name}: first-order shift {c:.3f} eV")
    print(f" 2p density beyond d = {100*outside:.2f} percent")
print(f"V_O in (001) surface = {V_surface:.2f} V")
print(f"surface minus bulk = {V_surface-V_O:.2f} V")
print(f"rough reduced charge {q_reduced} e: V_O = {V_reduced:.2f} V")
print(f"change from reduced charge = {V_reduced-V_O:.2f} V")
print(f"rough expansion = {expansion:.0e} per K, heating = {dT:.0f} K")
print(f"change of V_O on heating = {V_hot-V_O:.3f} V")
print(f"rough optical dielectric constant = {eps_opt:.1f}")
print(f"hole screening energy, cavity radius d = {P:.2f} eV")
print(f"rough valence-band width = {width:.1f} eV, half = {width/2:.1f} eV")
print("all tests passed")
```

Output:

```
Mg-O distance d = 2.106 angstrom
cubic lattice constant 2d = 4.212 angstrom
ionic charge = 2 e
e/(4 pi eps0) = 14.3996 V angstrom
one charge 2e at distance d: 13.675 V
block N=1: alpha = 1.45603, V_O = 19.911 V
block N=2: alpha = 1.75177, V_O = 23.955 V
block N=3: alpha = 1.74704, V_O = 23.891 V
block N=4: alpha = 1.74772, V_O = 23.900 V
block N=20: alpha = 1.74756, V_O = 23.898 V
Madelung constant alpha = 1.74756
V_O, Ewald sum = 23.898 V
V_O, finite crystal of whole ions = 23.898 V
V_Mg, Ewald sum = -23.898 V
sphere sums, radius 15d to 16d: -99.3 to 224.0 V
electron level shift at O = -23.90 eV
electron level shift at Mg = 23.90 eV
extra O-to-Mg level separation = 47.80 eV
V at d/2 from O toward Mg = 27.35 V
V at d/2 from O along cube diagonal = 22.26 V
V_O of the N=4 block used for the ion = 23.900 V
O2- Hartree-Fock, basis cc-pvdz:
 1s: free -532.14, in field -556.02, shift -23.88 eV
 1s: first-order shift -23.900 eV
 2s: free -6.42, in field -30.31, shift -23.89 eV
 2s: first-order shift -23.899 eV
 2p: free 12.81, in field -11.08, shift -23.89 eV
 2p: first-order shift -23.893 eV
 2p density beyond d = 0.15 percent
O2- Hartree-Fock, basis cc-pvtz:
 1s: free -534.90, in field -558.65, shift -23.75 eV
 1s: first-order shift -23.900 eV
 2s: free -8.87, in field -32.69, shift -23.82 eV
 2s: first-order shift -23.898 eV
 2p: free 10.32, in field -13.48, shift -23.81 eV
 2p: first-order shift -23.864 eV
 2p density beyond d = 0.60 percent
V_O in (001) surface = 22.99 V
surface minus bulk = -0.90 V
rough reduced charge 1.8 e: V_O = 21.51 V
change from reduced charge = -2.39 V
rough expansion = 1e-05 per K, heating = 300 K
change of V_O on heating = -0.071 V
rough optical dielectric constant = 3.0
hole screening energy, cavity radius d = 2.28 eV
rough valence-band width = 5.0 eV, half = 2.5 eV
all tests passed
```
